# Apparent period of exchange coupling sampled at copper's (001) layer spacing: a numerical check

```python
# Result under test: in free-electron copper the exchange coupling of two magnetic
# sheets oscillates with true period lambda = pi/kF, but sampled at the (001) layer
# spacing d it shows the apparent period Lambda = 1/|1/lambda - 1/d|.
# Symbols: a lattice constant, kF Fermi wavenumber, D sheet distance (nm),
# U sheet strength (eV nm), J = E_antiparallel - E_parallel per area,
# h2m = hbar^2/m (eV nm^2), beta = U/h2m, chi = density response per spin.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import sici

h2m = const.hbar**2 / const.m_e / const.e * 1e18
to_mJ = const.e * 1e18 * 1e3            # eV/nm^2 -> mJ/m^2
a = 0.361
d = a / 2
density = 4 / a**3
kF = (3 * np.pi**2 * density) ** (1 / 3)
EF = h2m * kF**2 / 2
true_period = np.pi / kF
half_splitting = 0.5
U = half_splitting * d


def folded_period(spacing, k=kF):
    cycles = spacing * k / np.pi
    return spacing / abs(cycles - np.round(cycles))


alias = folded_period(d)
assert abs(alias / d - 1 / (1 - (3 / (2 * np.pi)) ** (1 / 3))) < 1e-10


def chi(D, k=kF):
    X = 2 * k * D
    G = 0.5 * (np.cos(X) / X - np.sin(X) / X**2 - np.pi / 2 + sici(X)[0])
    return k**2 * G / (2 * np.pi**2 * h2m)


def J_second(D, strength=U, k=kF):
    return -4 * strength**2 * chi(D, k)


def envelope(D, strength=U):
    return strength**2 / (2 * np.pi**2 * h2m * D**2)


# Response from the standing waves of a weak repulsive sheet, by quadrature
def chi_from_waves(z):
    beta = 1e-3 * kF

    def integrand(k):
        shift = -np.arctan2(beta, k)
        change = np.cos(2 * k * z + 2 * shift) - np.cos(2 * k * z)
        return change * (kF**2 - k**2) / (8 * np.pi**2)

    edges = [0, beta, 10 * beta, 100 * beta, kF]
    total = sum(quad(integrand, lo, hi, epsabs=1e-11, epsrel=1e-10, limit=300)[0]
                for lo, hi in zip(edges[:-1], edges[1:]))
    return total / (beta * h2m)


for z in (0.6, 0.95, 1.444):
    scale = 1 / (8 * np.pi**2 * h2m * z**2)
    # the finite sheet strength leaves a relative error of order beta/kF = 1e-3
    assert abs(chi_from_waves(z) - chi(z)) < 4e-3 * scale


# Coupling to all orders in the sheet strength; energies run along EF + i*y
def interaction(D, UA, UB):
    bA, bB = UA / h2m, UB / h2m

    def integrand(y):
        k = np.sqrt(2 * (EF + 1j * y) / h2m)
        product = (-1j * bA / (k + 1j * bA)) * (-1j * bB / (k + 1j * bB))
        return y * np.log1p(-product * np.exp(2j * k * D)).imag

    value = quad(integrand, 0, 200, points=[1, 5, 20],
                 epsabs=1e-15, epsrel=1e-9, limit=400)[0]
    return -value / (2 * np.pi**2 * h2m)


def J_all(D, strength=U):
    return (2 * interaction(D, strength, -strength)
            - interaction(D, strength, strength)
            - interaction(D, -strength, -strength))


layers = np.arange(3, 13)
distances = layers * d
weak = U / 20
for D in distances:
    assert abs(J_all(D, weak) - J_second(D, weak)) < 1e-3 * envelope(D, weak)
strength_error = max(abs(J_all(D) - J_second(D)) / envelope(D) for D in distances)
assert strength_error < 0.1


# Slow curve: agrees on the planes, has the opposite sign halfway between them
def slow_curve(D):
    return -envelope(D) * np.sin(2 * np.pi * D / alias)


# corrections to the large-distance form are of relative size 1/(2 kF D)
on_plane = np.abs(J_second(distances) - slow_curve(distances)) / envelope(distances)
assert np.all(on_plane < 1.2 / (2 * kF * distances))
middle = distances + d / 2
off_plane = np.abs(J_second(middle) + slow_curve(middle)) / envelope(middle)
assert np.all(off_plane < 1.2 / (2 * kF * middle))


# Period read from the spectrum of the sampled coupling, below the Nyquist limit
def spectral_period(spacing, k=kF):
    n = np.arange(np.ceil(1 / spacing), np.floor(20 / spacing) + 1)
    D = n * spacing
    signal = J_second(D, U, k) * D**2 * np.hanning(len(D))
    freq = np.linspace(0.1, 0.5 / spacing, 20001)
    power = np.abs(np.exp(-2j * np.pi * np.outer(freq, D)) @ signal)
    return 1 / freq[np.argmax(power)]


seen = spectral_period(d)
seen_fine = spectral_period(d / 2)
assert abs(seen / alias - 1) < 0.01
assert abs(seen_fine / true_period - 1) < 0.01
d111, d110 = a / np.sqrt(3), a / np.sqrt(8)
seen111, seen110 = spectral_period(d111), spectral_period(d110)
assert abs(seen111 / folded_period(d111) - 1) < 0.01
assert abs(seen110 / folded_period(d110) - 1) < 0.01

# Magnification of a change in Fermi wavenumber at fixed layer spacing
magnification = alias / true_period
slope = (spectral_period(d, 1.02 * kF) - spectral_period(d, 0.98 * kF)) / (0.04 * alias)
assert abs(slope / magnification - 1) < 0.03

# Thermal reduction at 8 layers, where the oscillation is near a crest
T = 300.0
kT = const.k * T / const.e
D8 = 8 * d
x = 2 * np.pi * kT * D8 / (h2m * kF)
thermal = x / np.sinh(x)


def thermal_integrand(t):
    k = np.sqrt(2 * (EF + kT * t) / h2m)
    return J_second(D8, U, k) / (4 * np.cosh(t / 2) ** 2)


thermal_numeric = quad(thermal_integrand, -35, 35, epsabs=1e-13, limit=300)[0] / J_second(D8)
assert abs((1 - thermal_numeric) / (1 - thermal) - 1) < 0.05

# Thickness fluctuation with weights 1/4, 1/2, 1/4 on neighbouring layer numbers
rough = (1 + np.cos(2 * np.pi * d / alias)) / 2
near = np.array([7, 8, 9]) * d
scaled = J_second(near) * near**2
assert abs(np.dot([0.25, 0.5, 0.25], scaled) / scaled[1] - rough) < 0.01

# Smallest increase of the central spanning vector that gives the rough measured long period
measured_layers = 6
stretch = (1 - 1 / measured_layers) / (d / true_period) - 1

print(f"lattice constant a = {a:.3f} nm")
print(f"layer spacing d = {d:.4f} nm")
print(f"electron density = {density:.2f} nm^-3")
print(f"Fermi wavenumber kF = {kF:.3f} nm^-1")
print(f"Fermi energy = {EF:.2f} eV")
print(f"true period lambda = {true_period:.4f} nm")
print(f"shortest period resolved, 2d = {2 * d:.3f} nm")
print(f"1/lambda = {1 / true_period:.4f} nm^-1")
print(f"1/d = {1 / d:.4f} nm^-1")
print(f"difference of the two = {1 / d - 1 / true_period:.4f} nm^-1")
print(f"true cycles per layer d/lambda = {d / true_period:.4f}")
print(f"apparent cycles per layer = {d / alias:.4f}")
print(f"apparent period Lambda = {alias:.4f} nm")
print(f"apparent period = {alias / d:.3f} layers")
print(f"spectral period, sampled at d = {seen:.4f} nm")
print(f"spectral period, sampled at d/2 = {seen_fine:.4f} nm")
print(f"(111): spacing {d111:.4f} nm, formula {folded_period(d111):.3f} nm, "
      f"spectrum {seen111:.3f} nm")
print(f"(110): spacing {d110:.4f} nm, formula {folded_period(d110):.4f} nm, "
      f"spectrum {seen110:.4f} nm")
print(f"half exchange splitting (rough) = {half_splitting:.1f} eV")
print(f"sheet strength U = {U:.5f} eV nm")
print(f"beta/kF = {U / h2m / kF:.4f}")
print("layers N, D (nm), J (mJ/m^2), slow curve (mJ/m^2):")
for N, D in zip(layers, distances):
    print(f"  {N:2d}  {D:.4f}  {J_second(D) * to_mJ:+.3f}  {slow_curve(D) * to_mJ:+.3f}")
Dh = 8.5 * d
print(f"at 8.5 layers: J = {J_second(Dh) * to_mJ:+.3f} mJ/m^2, "
      f"slow curve = {slow_curve(Dh) * to_mJ:+.3f} mJ/m^2")
print(f"magnification Lambda/lambda = {magnification:.3f}")
print(f"largest all-orders change / envelope, N = 3-12: {100 * strength_error:.2f} %")
print(f"thermal argument x, 8 layers, {T:.0f} K = {x:.4f}")
print(f"thermal factor, formula = {thermal:.4f}")
print(f"thermal factor, quadrature = {thermal_numeric:.4f}")
print(f"thickness-fluctuation factor = {rough:.3f}")
print(f"rough measured long period (input) = {measured_layers} layers")
print(f"smallest spanning-vector increase that gives it = {100 * stretch:.1f} %")
print("tests ok")
```

Output:

```
lattice constant a = 0.361 nm
layer spacing d = 0.1805 nm
electron density = 85.02 nm^-3
Fermi wavenumber kF = 13.604 nm^-1
Fermi energy = 7.05 eV
true period lambda = 0.2309 nm
shortest period resolved, 2d = 0.361 nm
1/lambda = 4.3302 nm^-1
1/d = 5.5402 nm^-1
difference of the two = 1.2100 nm^-1
true cycles per layer d/lambda = 0.7816
apparent cycles per layer = 0.2184
apparent period Lambda = 0.8264 nm
apparent period = 4.579 layers
spectral period, sampled at d = 0.8265 nm
spectral period, sampled at d/2 = 0.2309 nm
(111): spacing 0.2084 nm, formula 2.138 nm, spectrum 2.138 nm
(110): spacing 0.1276 nm, formula 0.2853 nm, spectrum 0.2853 nm
half exchange splitting (rough) = 0.5 eV
sheet strength U = 0.09025 eV nm
beta/kF = 0.0871
layers N, D (nm), J (mJ/m^2), slow curve (mJ/m^2):
   3  0.5415  +2.525  +2.450
   4  0.7220  +1.121  +1.187
   5  0.9025  -0.615  -0.582
   6  1.0830  -0.676  -0.687
   7  1.2635  +0.113  +0.098
   8  1.4440  +0.415  +0.416
   9  1.6245  +0.063  +0.070
  10  1.8050  -0.246  -0.244
  11  1.9855  -0.123  -0.127
  12  2.1660  +0.130  +0.127
at 8.5 layers: J = -0.283 mJ/m^2, slow curve = +0.289 mJ/m^2
magnification Lambda/lambda = 3.579
largest all-orders change / envelope, N = 3-12: 1.48 %
thermal argument x, 8 layers, 300 K = 0.2263
thermal factor, formula = 0.9915
thermal factor, quadrature = 0.9915
thickness-fluctuation factor = 0.599
rough measured long period (input) = 6 layers
smallest spanning-vector increase that gives it = 6.6 %
tests ok
```
